# Folding transverse k points in a clean square-lattice tunnel junction

## Problem

A magnetic tunnel junction is modelled as a stack of square-lattice atomic layers. The lattice constant and the layer spacing are both \(a\), and each site carries one orbital. Two semi-infinite leads enclose \(N\) barrier layers. Nearest-neighbour hopping is \(-t\) in the leads and \(-t_B\) in the barrier, and the hopping across each interface is chosen as \(-t_i\) with \(t_i=\sqrt{t\,t_B}\). The band bottom is \(b\) in a lead, where it depends on spin, and \(\varphi\) in the barrier.

The junction is clean: every layer repeats with the primitive lateral cell of area \(a^2\). Transport is elastic and phase-coherent, at zero temperature and vanishing bias, and spin is conserved.

Use \(a=0.29\) nm, \(N=3\), \(t=0.8\) eV, \(t_B=1.1\) eV and \(\varphi=1.0\) eV. The band bottoms are \(-2.15\) eV (majority) and \(-0.15\) eV (minority), and the Fermi energy is \(E=0\).

(a) Find the transmission \(T(\mathbf k)\) per spin for the primitive cell.

(b) The same junction is described with a doubled lateral cell, either 2×1 or the 45° cell c(2×2). Express its transmission \(T_S(\mathbf K)\) through \(T(\mathbf k)\).

(c) Compare the conductance per area of the two descriptions. Which meshes of transverse k points must be paired?

(d) Evaluate both sides of (b) for the majority spin at \(\mathbf K a=(0.45\pi,\,0.15\pi)\). Then compare the resistance-area products \(RA\) for parallel magnetizations.

(e) With coarse meshes the following parallel-state values are obtained. Explain them.

| cell | mesh | x offset, in spacings | \(RA\) (Ω μm²) |
|---|---|---|---|
| primitive | 10×10 | 1/2 | 6.559 |
| 2×1 | 5×10 | 1/2 | 6.559 |
| 2×1 | 10×10 | 1/2 | 5.503 |
| 2×1 | 5×10 | 0 | 5.161 |

The y offset is 1/2 throughout.

## Hints

1. For fixed \(\mathbf k\) the stack is a one-dimensional chain. Eliminate both leads, so that only \(N\) equations remain.
2. Apply the layer matrix of the doubled cell to a plane wave of the primitive lattice, sampled on the two sites.
3. Count the k points that belong to a given total area.
4. In (e), find which mesh points lie where the minority band is open.

## Solution

### (a) One chain per k

Lateral Bloch waves turn the in-plane hopping of a barrier layer into \(-2t_B(\cos k_xa+\cos k_ya)\). The site energy is \(\varphi+6t_B\), because a cubic band has its bottom six hoppings below the site energy. With

\[
w(\mathbf k)=4-2\cos k_xa-2\cos k_ya ,
\]

the layer energies are

\[
\varepsilon_B=\varphi+2t_B+t_Bw,\qquad \varepsilon_{L,R}=b_{L,R}+2t+tw .
\]

In a lead, \(\psi_l\propto e^{iql}\) gives \(E=\varepsilon-2t\cos q\). In the barrier, \(\psi_l\propto e^{\pm\kappa l}\) gives \(E=\varepsilon_B-2t_B\cosh\kappa\). Hence

\[
\cos q=\frac{b+2t+tw-E}{2t},\qquad
\cosh\kappa=\frac{\varphi+2t_B+t_Bw-E}{2t_B}.
\]

A lead channel is open when \(|\cos q|<1\), that is, when \(0<E-b-tw<4t\). We take \(0<q<\pi\), so that \(e^{iql}\) moves to the right.

**Left lead.** For \(l\le 0\) let \(\psi_l=e^{iq_Ll}+r\,e^{-iq_Ll}\). The equation at \(l=0\) is

\[
2t\cos q_L\,\psi_0-t\psi_{-1}-t_i\psi_1=0 .
\]

The lead wave continued to \(l=1\) satisfies the same equation with \(t\) in place of \(t_i\). Therefore

\[
t\,(e^{iq_L}+r\,e^{-iq_L})=t_i\psi_1 .
\]

Inserting \(r=\psi_0-1\) gives \(2i\sin q_L+\psi_0e^{-iq_L}=(t_i/t)\psi_1\). Multiplication by \(t_ie^{iq_L}\), with \(t_i^2/t=t_B\), yields

\[
t_i\psi_0=t_Be^{iq_L}\psi_1-2i\,t_i\sin q_L\,e^{iq_L}.
\]

**Right lead.** For \(l\ge N+1\) let \(\psi_l=\tau e^{iq_R(l-N-1)}\). The same argument at \(l=N+1\) gives \(t\tau e^{-iq_R}=t_i\psi_N\), so

\[
\tau=\frac{t_i}{t}e^{iq_R}\psi_N,\qquad t_i\tau=t_Be^{iq_R}\psi_N .
\]

**Barrier.** Both results are inserted into the equations for \(l=1,\dots,N\). This leaves \(M\psi=s\,\mathbf e_1\), where \(\mathbf e_1\) is the first unit vector and \(s=-2i\,t_i\sin q_L\,e^{iq_L}\). The matrix \(M\) is tridiagonal, with \(2t_B\cosh\kappa\) on the diagonal and \(-t_B\) beside it. Its first diagonal entry is reduced by \(t_Be^{iq_L}\) and its last by \(t_Be^{iq_R}\).

Without these corner terms the determinant is \(t_B^NS_N\), where \(S_n=2\cosh\kappa\,S_{n-1}-S_{n-2}\), \(S_0=1\) and \(S_{-1}=0\). The solution is \(S_n=\sinh[(n+1)\kappa]/\sinh\kappa\). A determinant is linear in each corner entry, so \(\det M=t_B^N\Delta\) with

\[
\Delta=S_N-(e^{iq_L}+e^{iq_R})S_{N-1}+e^{i(q_L+q_R)}S_{N-2}.
\]

The element \((M^{-1})_{N1}\) needs the minor without row 1 and column \(N\). That minor is triangular with \(-t_B\) on its diagonal, so it equals \((-t_B)^{N-1}\). The cofactor sign \((-1)^{N+1}\) cancels the minus signs, and \(\psi_N=s/(t_B\Delta)\). Consequently

\[
|\tau|^2=\frac{t_i^2}{t^2}\,\frac{4t_i^2\sin^2q_L}{t_B^2|\Delta|^2}=\frac{4\sin^2q_L}{|\Delta|^2},
\]

because \(t_i^4=t^2t_B^2\). The flux of a lead wave is proportional to \(t\sin q\) times its squared amplitude. The transmission is the ratio of outgoing to incoming flux:

\[
\boxed{T(\mathbf k)=|\tau|^2\frac{\sin q_R}{\sin q_L}=\frac{4\sin q_L\sin q_R}{|\Delta|^2}}
\]

If either lead channel is closed, \(T=0\).

For a thick barrier \(S_n\) grows as \(e^{n\kappa}\), so \(T\) falls as \(e^{-2N\kappa}\). Since \(\kappa\) rises with \(w\), tunnelling favours small \(\mathbf k\), apart from the factors contributed by the leads.

### (b) The doubled cell

Let a supercell contain \(m\) sites \(\mathbf r_i\) and have lattice vectors \(\mathbf R\). For a given \(\mathbf K\), the primitive wave vectors with the same supercell Bloch phase are \(\mathbf k_j=\mathbf K+\mathbf G_j\). Here the \(\mathbf G_j\) are the \(m\) supercell reciprocal vectors that differ modulo the primitive reciprocal lattice. For \(m=2\) they are zero and

\[
\mathbf G=(\pi/a,0)\ \text{ for 2×1},\qquad \mathbf G=(\pi/a,\pi/a)\ \text{ for c(2×2)}.
\]

In a clean layer the matrix element \(h\) depends on the separation of the sites alone. The layer matrix is \(H_{ij}(\mathbf K)=\sum_{\mathbf R}h(\mathbf r_j+\mathbf R-\mathbf r_i)e^{i\mathbf K\cdot\mathbf R}\). Since \(e^{i\mathbf K\cdot\mathbf R}=e^{i\mathbf k_j\cdot\mathbf R}\), its action on a sampled plane wave is

\[
\sum_{l}H_{il}e^{i\mathbf k_j\cdot\mathbf r_l}
=\sum_{l,\mathbf R}h(\mathbf r_l+\mathbf R-\mathbf r_i)\,e^{i\mathbf k_j\cdot(\mathbf r_l+\mathbf R)}
=\varepsilon(\mathbf k_j)\,e^{i\mathbf k_j\cdot\mathbf r_i}.
\]

The last step holds because \(\mathbf r_l+\mathbf R\) runs once over all primitive sites. The sampled plane waves are thus eigenvectors, with the primitive layer energies as eigenvalues.

They are also orthogonal. For \(m=2\) with sites at \(0\) and \(a\hat{\mathbf x}\), the overlap is \((1+e^{iG_xa})/2=(1-1)/2=0\) in both cells. For general \(m\), shifting all sites by a primitive vector \(\mathbf d\) permutes them modulo the supercell. The overlap sum for a difference \(\mathbf G\) therefore equals itself times \(e^{i\mathbf G\cdot\mathbf d}\). Some \(\mathbf d\) makes this factor differ from one, so the sum vanishes.

The matrix \(U_{ij}=e^{i\mathbf k_j\cdot\mathbf r_i}/\sqrt m\) is therefore unitary. It contains no layer energies, so the same \(U\) diagonalizes the layers of both leads and of the barrier. The interlayer hopping is a multiple of the unit matrix and stays so. The supercell stack separates into \(m\) uncoupled chains, each of the kind solved in (a).

The supercell transmission is the sum of all flux-normalized probabilities, \(T_S=\mathrm{Tr}\,\mathsf t\mathsf t^\dagger\). A trace does not depend on the channel basis, so

\[
\boxed{T_S(\mathbf K)=\sum_{j=1}^{m}T(\mathbf K+\mathbf G_j)}
\]

### (c) Conductance per area

A sample of \(N_k\) primitive cells with periodic lateral boundaries has \(N_k\) allowed values of \(\mathbf k\) and area \(N_ka^2\). Each spin channel contributes \((e^2/h)T\), so

\[
g=\frac{e^2}{h}\,\frac{1}{N_ka^2}\sum_{\mathbf k}T(\mathbf k).
\]

The same sample holds \(N_K=N_k/m\) supercells, each of area \(ma^2\). With (b),

\[
g_S=\frac{e^2}{h}\,\frac{1}{N_K\,ma^2}\sum_{\mathbf K}T_S(\mathbf K)
=\frac{e^2}{h}\,\frac{1}{N_ka^2}\sum_{\mathbf K,j}T(\mathbf K+\mathbf G_j)=g .
\]

The last equality requires that the points \(\mathbf K+\mathbf G_j\) be the primitive mesh, each point occurring once. It then holds at any mesh density. Dividing by \(a^2\) instead of \(2a^2\) would make the doubled-cell result twice too large.

For 2×1 take \(k_x=2\pi(n+s)/(n_xa)\) with \(n_x\) even and offset \(s\) in units of the spacing. The first half of these points can be written as

\[
K_x=\frac{\pi}{a}\,\frac{n+s}{n_x/2},\qquad n=0,\dots,\tfrac{n_x}{2}-1 .
\]

This is a mesh of \(n_x/2\) points across the halved zone, with the same \(s\). The other half follows on adding \(\pi/a\). The y mesh is unchanged.

For c(2×2) the same half-mesh serves if \(n_y\) is even too. Adding \((\pi/a,\pi/a)\) moves \(n\) by \(n_x/2\) and permutes the y points.

### (d) Numbers

At the given point \(\cos K_xa=0.1564\) and \(\cos K_ya=0.8910\), so \(w=4-0.3129-1.7820=1.905\). For the majority spin

\[
\cos q=\frac{-2.15+1.6+0.8(1.905)}{1.6}=0.609,\qquad
\cosh\kappa=\frac{1+2.2+1.1(1.905)}{2.2}=2.407 .
\]

The recursion gives \(S_1=4.814\), \(S_2=22.18\) and \(S_3=101.9\). With \(q_L=q_R\) these yield \(|\Delta|^2\approx6.36\times10^3\). Since \(\sin^2q=0.629\), \(T=4(0.629)/(6.36\times10^3)=3.96\times10^{-4}\).

The majority channel is open for \(w<2.15/0.8=2.69\). The 2×1 partner has \(w=4+0.3129-1.7820=2.53\) and is open. The c(2×2) partner has \(w=4+0.3129+1.7820=6.09\) and is closed.

| cell | \(T(\mathbf K)\) | \(T(\mathbf K+\mathbf G)\) | \(T_S(\mathbf K)\) |
|---|---|---|---|
| 2×1 | 3.956×10⁻⁴ | 0.569×10⁻⁴ | 4.525×10⁻⁴ |
| c(2×2) | 3.956×10⁻⁴ | 0 | 3.956×10⁻⁴ |

The last column was computed from 2×2 layer matrices built from the real-space neighbours, without unfolding. The two doubled cells have different \(T_S\) at the same \(\mathbf K\), although the junction is the same. Agreement is to be expected after the zone sum.

A 24×24 primitive mesh corresponds to 288 points \(\mathbf K\) in either doubled cell. All three calculations give \(RA=5.42809053\) Ω μm² for the parallel state. These digits show the numerical identity, not the accuracy of the model.

On a 384×384 mesh the mean transmission per primitive cell, summed over spins, is \(4.045\times10^{-4}\). With \(h/e^2=25.81\) kΩ,

\[
RA=\frac{h}{e^2}\,\frac{a^2}{\langle T\rangle}
=\frac{(2.581\times10^{4}\ \Omega)(0.29\times10^{-3}\ \mu\text{m})^2}{4.045\times10^{-4}}
=5.37\ \Omega\,\mu\text{m}^2 ,
\]

or \(g=0.186\) S/μm². The 24×24 value lies 1.1% above this.

### (e) Reading the coarse meshes

The first two rows of the table are a matched pair and agree. The third row samples the same k points as a 20×10 primitive mesh. It differs from the first row by −16%, because it is a finer quadrature of the same integral. In the fourth row the x offset has changed from one half to zero. This happens if a mesh rule shifts even meshes by half a spacing but centres odd ones on \(\mathbf k=0\): ten points become five, and the rule switches. The difference from the first row is −21%.

The size of these differences comes from the minority spin, which is open for \(w<0.15/0.8=0.1875\). The smallest \(w\) on each mesh is:

- 10×10 primitive, at angles (18°, 18°): \(w=0.196\), closed.
- 20×10 primitive, at (9°, 18°): \(w=0.123\), open.
- 10×10 with zero x offset, at (0°, 18°): \(w=0.098\), open.

The first mesh misses the minority pocket entirely. On the dense mesh the majority spin carries 81.8% of the parallel conductance, so the majority alone would give \(5.37/0.818=6.56\) Ω μm², which is the value in the first row.

The matched pair is thus 22% above the converged result, while the third and fourth rows are 2.5% above and 3.8% below it. Agreement between cells tests the folding and the area normalization. Convergence needs a separate test: here the 192×192 and 384×384 values differ by less than 0.01%.

### The model beside a real junction

The parameters are rough values in the regime of an Fe/MgO/Fe memory junction with a barrier about 1 nm thick, for which \(RA\) of a few Ω μm² is a usual magnitude. The layer spacing of 0.29 nm is not that of the real atomic planes. For antiparallel magnetizations the model gives \(RA=16.6\) Ω μm², hence a magnetoresistance \((g_P-g_{AP})/g_{AP}\) of 209%. An antiparallel channel must be open in both leads, which restricts it to the small minority pocket. Real Fe/MgO junctions also filter by orbital symmetry, which a one-orbital model lacks, so this percentage is not a prediction for them. In the limiting case of a fully closed minority channel, \(g_P\) would fall by 18% and \(g_{AP}\) would vanish.

Other omissions, and for comparison a thicker barrier, change the parallel conductance by these factors, each applied alone:

| effect | \(g/g_{\text{model}}\) |
|---|---|
| thermal smearing, 300 K | 1.02 |
| bias of 0.1 V (\(I/V\) over \(g\)) | 0.96 |
| two-band barrier dispersion, 7.5 eV gap (decay constant only) | 1.30 |
| classical image force, dielectric constant 3 | 2.26 |
| one more barrier layer | 0.11 |

The two-band entry changes only the decay constant \(\kappa\). The same \(\kappa\) results from raising the barrier hopping to 1.27 eV; if \(t_i\) keeps its old value, the factor is then 0.96. Even the direction of this correction thus depends on how the interface is modelled.

Dropped over the 1.16 nm between the outermost lead layers, the bias corresponds to 0.86 MV/cm, well below the rough 10 MV/cm at which thin MgO breaks down. The image-force entry is an estimate, because it applies continuum electrostatics one lattice spacing from the metal. The entry places the image planes at the outermost lead layers, \(4a\) apart. With these planes the factor falls to 1.8 for a dielectric constant of 4 and to 1.25 for 9.8; with the planes half a spacing further in, \(3a\) apart, it rises to 5.7 for a dielectric constant of 3. This correction alone can thus change the absolute \(RA\) by anything from tens of percent to a factor of several. Errors in barrier height and thickness come on top of that.

Real barriers also break the assumption of lateral periodicity. If 10% of the area were one layer thicker, in terraces wide enough to conduct independently, the conductance would be \(0.9+0.1(0.11)=0.91\) of the clean value. Narrow terraces scatter between different \(\mathbf k\) and need a true supercell calculation.

## Variation 1: a barrier that really has the doubled period

*The two sites of each barrier layer are shifted by \(+\delta\) and \(-\delta\). Does the folding sum survive?*

In the plane-wave basis of (b), the diagonal elements of the shift vanish, since \((\delta-\delta)/2=0\). The off-diagonal element is

\[
\tfrac12\left[\delta\cdot1+(-\delta)\,e^{iG_xa}\right]=\tfrac12(\delta+\delta)=\delta ,
\]

so \(\mathbf k\) and \(\mathbf k+\mathbf G\) are coupled and the chains no longer separate. The doubled cell is now the primitive cell of the barrier. A calculation in the old cell with the average potential describes a different junction.

For \(\delta=0.5\) eV on the 24×24-equivalent mesh, the parallel conductance rises by 10.3% for 2×1 and by 5.5% for c(2×2), relative to the clean junction. Second-order perturbation theory accounts for the sign and, approximately, for the ratio. Near \(\mathbf k=0\) the coupled layer state lies higher by \(4t_B=4.4\) eV for 2×1 and by \(8t_B=8.8\) eV for c(2×2). The lower state, which dominates tunnelling, drops by \(\delta^2/4.4\ \text{eV}=0.057\) eV or by \(0.028\) eV. The barrier is effectively lower, and the shift for c(2×2) is half as large.

## Variation 2: no barrier

*The barrier layers are replaced by lead material, with equal leads. What are \(T_S\) and \(RA\)?*

The chain is now uniform, so an open channel is not reflected and has \(T=1\). A closed channel has \(T=0\). The folding sum becomes a count:

\[
T_S(\mathbf K)=\text{number of open channels among }\mathbf K+\mathbf G_j\in\{0,1,2\}.
\]

At the \(\mathbf K\) of part (d) the majority spin has \(T_S=2\) in the 2×1 cell and \(T_S=1\) in the c(2×2) cell. Both give the same conductance per area after the zone sum.

Counting both spins on the 384×384 mesh gives \(RA=7.7\times10^{-3}\) Ω μm². This resistance remains although nothing scatters, because each unit of area offers a finite number of channels. It is about 700 times smaller than the \(RA\) of the tunnel junction, whose resistance is therefore set by the barrier. The numerical output below lists the values used here.

## Computed results

```
lattice constant 0.29 nm; barrier layers 3
hopping lead, barrier 0.8 1.1 eV
band bottoms up, down, barrier -2.15 -0.15 1.0 eV
effective mass lead: 0.566 electron masses
effective mass barrier: 0.412 electron masses
barrier decay at k=0: 0.9206 per layer, 3.175 1/nm
sample K*a/pi = (0.45, 0.15), majority spin
T(K) = 3.955571e-04
primitive 24x24: RA_P = 5.42809053 ohm um^2
2x1: T(K+G) = 5.692431e-05, T_super = 4.524814e-04
2x1, 288 K: RA_P = 5.42809053 ohm um^2
2x1, stagger +-0.5 eV: G/G_clean = 1.1028
c(2x2): T(K+G) = 0.000000e+00, T_super = 3.955571e-04
c(2x2), 288 K: RA_P = 5.42809053 ohm um^2
c(2x2), stagger +-0.5 eV: G/G_clean = 1.0547
coarse meshes, RA_P in ohm um^2:
primitive 10x10, half offset: 6.55854
2x1 cell 5x10, half offset: 6.55854
2x1 cell 10x10, half offset: 5.50272
2x1 cell 5x10, zero x offset: 5.16132
primitive mesh 6x6: RA_P = 6.63399 ohm um^2
primitive mesh 12x12: RA_P = 5.44324 ohm um^2
primitive mesh 24x24: RA_P = 5.42809 ohm um^2
primitive mesh 48x48: RA_P = 5.35912 ohm um^2
primitive mesh 96x96: RA_P = 5.36868 ohm um^2
primitive mesh 192x192: RA_P = 5.36666 ohm um^2
primitive mesh 384x384: RA_P = 5.36686 ohm um^2
mean T per primitive cell, P (both spins): 4.044926e-04
conductance per area, P: 0.18633 S/um^2
RA_AP = 16.57523 ohm um^2; (G_P-G_AP)/G_AP = 2.0884
RA without barrier: 7.721e-03 ohm um^2
neglected effects, G/G_model in the P state:
thermal smearing at 300 K: 1.01807
bias 0.1 V, I/V over G: 0.96195
field at that bias: 0.862 MV/cm
image lowering by layer: [0.43  0.287 0.43 ] eV (eps_r 3.0)
image-force lowering: 2.2599
two-band barrier, gap 7.5 eV: 1.2976
one more barrier layer: 0.1095
minority channel closed: 0.8177
```
